# Flat-Band Noise and Scattering Coefficient from Correlated Flicker Noise: a numerical check

```python
# Result under test: for correlated number and mobility fluctuations,
#   sqrt(S_VG) = sqrt(S_fb) * |1 + s*Omega*I/gm|,  Omega = alpha*mu*C/g.
# S_VG: drain-current noise / gm^2; S_fb: flat-band voltage noise;
# I: drain current; gm: transconductance; mu: mobility; C: stack capacitance
# per area; alpha: rise of 1/mu per charged-trap charge density;
# g: electrostatic weight of the trap depth; s: +1 if capture charges the trap,
# -1 if capture neutralizes it. Device units: V, A, C, s, cm; depths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

Q = sc.e
EPS0 = sc.epsilon_0 / 100.0
TEMP = 300.0
VT = sc.k * TEMP / Q
K_SI, K_IL, K_HK = 11.7, 3.9, 20.0
T_IL, T_HK = 0.8, 2.0
DOPING, NI, VFB = 3e17, 1e10, -0.8
WIDTH, LENGTH, VD = 10e-4, 1e-4, 0.02
MU0, E0 = 300.0, 1e6
ALPHA, DEPTH = 3e3, 0.4
TRAPS, TAU1, TAU2, FREQ = 3e11, 1e-6, 1e3, 10.0
ACCESS = 20.0
EPS_SI = K_SI * EPS0

# Thin slices of the stack, counted from the silicon surface.
SLICE = 0.01
Z = (np.arange(round((T_IL + T_HK) / SLICE)) + 0.5) * SLICE
EPS_Z = np.where(Z < T_IL, K_IL, K_HK) * EPS0
ELASTANCE = SLICE * 1e-7 / EPS_Z


def solve_charges(vg, trapped=0.0, depth=DEPTH, channel_v=0.0):
    """Inversion and depletion charge with a sheet of trapped electrons."""
    whole = ELASTANCE.sum()
    gate_side = ELASTANCE[Z > depth].sum()
    scale = 2 * EPS_SI * VT * Q * DOPING

    def charges(psi):
        u = psi / VT
        dep = np.exp(-u) + u - 1
        inv = (NI / DOPING)**2 * np.exp(-channel_v / VT) * (np.exp(u) - 1 - u)
        qd = np.sqrt(scale * dep)
        return scale * inv / (np.sqrt(scale * (dep + inv)) + qd), qd

    def mismatch(psi):
        drop = sum(charges(psi)) * whole + Q * trapped * gate_side
        return VFB + psi + drop - vg

    return charges(brentq(mismatch, 0.2, 1.5, xtol=1e-14, rtol=1e-15))


def drain_current(vg, trapped=0.0, scatter=ALPHA, depth=DEPTH,
                  flat=False, access=0.0):
    qi, qd = solve_charges(vg, trapped, depth)
    field = (qd + qi / 2) / EPS_SI
    background = MU0 if flat else MU0 / (1 + field / E0)
    coefficient = scatter(qi / Q) if callable(scatter) else scatter
    mobility = 1 / (1 / background + coefficient * Q * trapped)
    current = WIDTH / LENGTH * mobility * qi * VD
    return VD / (VD / current + access)


def measure(vg, **options):
    """I, gm, apparent mobility, and gate voltage per trapped density."""
    dv, dn = 1e-4, 1e9
    current = drain_current(vg, **options)
    gm = (drain_current(vg + dv, **options)
          - drain_current(vg - dv, **options)) / (2 * dv)
    per_trap = (drain_current(vg, dn, **options)
                - drain_current(vg, -dn, **options)) / (2 * dn)
    qi = solve_charges(vg)[0]
    mobility = current * LENGTH / (WIDTH * qi * VD)
    return current, gm, mobility, -per_trap / gm


def sweep(**options):
    return np.array([measure(v, **options) for v in GATES]).T


def gate_weight(depth):
    gate_side = (max(T_IL - depth, 0) / K_IL
                 + min(T_HK, T_IL + T_HK - depth) / K_HK)
    return gate_side / (T_IL / K_IL + T_HK / K_HK)


GATES = np.linspace(0.3, 0.9, 7)
CAP = EPS0 / ((T_IL / K_IL + T_HK / K_HK) * 1e-7)
G = gate_weight(DEPTH)

# Law for a single trap sheet, both signs of the scattering change.
for sign in (1, -1):
    cur, gm, mu, amp = sweep(scatter=sign * ALPHA)
    law = Q * G / CAP * (1 + sign * ALPHA * mu * CAP / G * cur / gm)
    assert np.allclose(amp, law, rtol=1e-4, atol=1e-5 * Q * G / CAP)
assert amp.min() < 0 < amp.max()  # the neutralizing trap has a noise null


# Area averaging: one altered bond in a two-dimensional resistor sheet.
def network_current(along):
    rows, bonds = along.shape
    cols = bonds - 1
    matrix = np.zeros((rows * cols, rows * cols))
    source = np.zeros(rows * cols)
    for r in range(rows):
        for c in range(cols):
            i = r * cols + c
            matrix[i, i] += along[r, c] + along[r, c + 1]
            if c == 0:
                source[i] += along[r, 0]
            else:
                matrix[i, i - 1] -= along[r, c]
            if c < cols - 1:
                matrix[i, i + 1] -= along[r, c + 1]
            if r < rows - 1:
                j = i + cols
                matrix[i, i] += 1
                matrix[j, j] += 1
                matrix[i, j] -= 1
                matrix[j, i] -= 1
    volts = np.linalg.solve(matrix, source).reshape(rows, cols)
    return np.sum(along[:, 0] * (1 - volts[:, 0]))


uniform = np.ones((6, 10))
for place in ((0, 1), (3, 5), (5, 8)):
    altered = uniform.copy()
    altered[place] += 1e-4
    change = network_current(altered) / network_current(uniform) - 1
    assert abs(change / (1e-4 / uniform.size) - 1) < 1e-3

# Spectrum of one two-state trap from its master equation (tau = 1).
occ, omega, dt = 0.3, 2.0, 0.01
rates = np.array([[-occ, 1 - occ], [occ, -(1 - occ)]])
step = expm(rates * dt)
state, correlation = np.array([0.0, 1.0]), []
for _ in range(3001):
    correlation.append(occ * (state[1] - occ))
    state = step @ state
times = dt * np.arange(3001)
spectrum = 4 * trapezoid(np.array(correlation) * np.cos(omega * times), times)
assert abs(spectrum / (4 * occ * (1 - occ) / (1 + omega**2)) - 1) < 1e-3

# Sum over trap energies and log-uniform time constants gives 1/f noise.
SPAN = np.log(TAU2 / TAU1)
energy = np.linspace(-0.8, 0.8, 4001)
fill = 1 / (1 + np.exp(energy / VT))
log_tau = np.linspace(np.log(TAU1), np.log(TAU2), 4001)
tau = np.exp(log_tau)
for freq in (FREQ, 10 * FREQ):
    lorentz = 4 * tau / (1 + (2 * np.pi * freq * tau)**2)
    total = (trapezoid(fill * (1 - fill), energy)
             * trapezoid(lorentz, log_tau) / SPAN)
    assert abs(total / (VT / (freq * SPAN)) - 1) < 2e-3
S_N = VT * TRAPS / (WIDTH * LENGTH * FREQ * SPAN)
S_FB = (Q * G / CAP)**2 * S_N

# Unequal traps: explicit sum of powers against mean and variance of Omega.
groups = [(0.5, 0.4, ALPHA), (0.3, 0.6, 2 * ALPHA), (0.2, 1.2, -ALPHA)]
power = sum(w * sweep(depth=d, scatter=a)[3]**2 for w, d, a in groups)
cur, gm, mu, amp = sweep()
weights = np.array([w * gate_weight(d)**2 for w, d, a in groups])
omegas = np.array([a * mu * CAP / gate_weight(d) for w, d, a in groups])
mean = weights @ omegas / weights.sum()
variance = weights @ omegas**2 / weights.sum() - mean**2
x = cur / gm
law = (Q / CAP)**2 * weights.sum() * ((1 + mean * x)**2 + variance * x**2)
assert np.allclose(power, law, rtol=1e-4)


def extract(data, weighted):
    """Straight-line fit: S_fb and alpha over their inputs, and misfit."""
    current, trans, mobility, amplitude = data
    ratio = current / trans
    abscissa = mobility * ratio if weighted else ratio
    root = np.abs(amplitude) * np.sqrt(S_N)
    slope, intercept = np.polyfit(abscissa, root, 1)
    coefficient = slope / intercept * G / CAP
    if not weighted:
        coefficient /= mobility.mean()
    misfit = np.max(np.abs((slope * abscissa + intercept) / root - 1))
    return intercept**2 / S_FB, coefficient / ALPHA, misfit


ideal = extract(sweep(flat=True), False)
good = extract(sweep(), True)
plain = extract(sweep(), False)
access_good = extract(sweep(access=ACCESS), True)
access_plain = extract(sweep(access=ACCESS), False)
for result in (ideal, good, access_good):
    assert np.allclose(result[:2], 1, atol=1e-3)
assert plain[0] > 1.01 and plain[1] < 0.99


# Screened Coulomb scattering in one silicon subband, in atomic units.
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
MASS = 0.19
DOS = 2 * MASS / np.pi
KT = VT / HARTREE
CENTROID = 1.0


def coulomb_alpha(density, kappa, setback):
    filling = density * (BOHR * 100)**2 / (DOS * KT)
    fermi = KT * np.log(np.expm1(filling))
    screening = 2 * np.pi * DOS * (1 - np.exp(-filling)) / kappa
    e = KT * np.linspace(0.005, 30 + filling, 500)
    angle = (np.arange(200) + 0.5) * np.pi / 200
    q = 2 * np.sqrt(2 * MASS * e)[:, None] * np.sin(angle / 2)
    potential = 2 * np.pi * np.exp(-q * setback) / (kappa * (q + screening))
    rate = MASS * np.mean(potential**2 * (1 - np.cos(angle)), axis=1)
    weight = e / np.cosh((e - fermi) / (2 * KT))**2
    return MASS * weight.sum() / np.sum(weight / rate)


# Perfect screening of a degenerate layer leaves the universal pi^2/4.
assert abs(coulomb_alpha(1e14, 1e-6, 0.0) / (np.pi**2 / 4) - 1) < 1e-3
ALPHA_UNIT = sc.hbar / sc.e**2
setback = (DEPTH + CENTROID) * 1e-9 / BOHR
kappa_mean = (K_SI + K_IL) / 2
grid = np.logspace(10, 13.7, 38)
table = np.array([coulomb_alpha(n, kappa_mean, setback) for n in grid])
assert np.all(np.diff(table) < 0)
reference = coulomb_alpha(5e12, kappa_mean, setback)


def screened(n):
    return ALPHA * np.interp(np.log(n), np.log(grid), table) / reference


screen_result = extract(sweep(scatter=screened), True)
mixed = sweep()
mixed[3] = np.sqrt(0.9 * mixed[3]**2 + 0.1 * sweep(scatter=-ALPHA)[3]**2)
mixed_result = extract(mixed, True)

# Gate tunnelling: attempt rate times WKB transmission at the top bias.
qi_top, qd_top = solve_charges(GATES[-1])
sheet = np.array([solve_charges(v)[0] / Q for v in GATES])
BAR_IL, BAR_HK, M_IL, M_HK, SUBBAND = 3.1, 1.5, 0.5, 0.2, 0.2
barrier = np.where(Z < T_IL, BAR_IL, BAR_HK)
barrier = barrier - np.cumsum((qi_top + qd_top) * ELASTANCE)
mass_z = np.where(Z < T_IL, M_IL, M_HK) * sc.m_e
decay = np.sqrt(2 * mass_z * Q * np.maximum(barrier, 0)) / sc.hbar
transmission = np.exp(-2 * decay.sum() * SLICE * 1e-9)
leak = qi_top * SUBBAND * Q / sc.h * transmission * WIDTH * LENGTH
drain_end = solve_charges(GATES[0], channel_v=VD)[0] / (Q * sheet[0])

print(f"Temperature {TEMP:.0f} K; kT {VT:.5f} eV; frequency {FREQ:.0f} Hz")
print(f"Width {WIDTH*1e4:.0f} um; length {LENGTH*1e4:.0f} um; "
      f"drain voltage {VD*1e3:.0f} mV")
print(f"Interlayer {T_IL} nm, kappa {K_IL}; high-k {T_HK} nm, kappa {K_HK}")
print(f"Doping {DOPING:.1e} cm^-3; ni {NI:.1e} cm^-3; flat band {VFB} V")
print(f"Mobility model: {MU0:.0f} cm2/Vs / (1 + field/{E0/1e6:.1f} MV/cm)")
print(f"Trap depth {DEPTH} nm; weight g {G:.4f}; 1/g {1/G:.4f}")
print(f"Trap density {TRAPS:.1e} cm^-2 eV^-1; "
      f"time constants {TAU1:.0e} to {TAU2:.0e} s; log span {SPAN:.3f}")
print(f"Stack capacitance {CAP*1e6:.4f} uF/cm2; "
      f"equivalent oxide {K_IL*EPS0/CAP*1e7:.4f} nm")
print(f"Input alpha {ALPHA:.0f} V s/C = {ALPHA/ALPHA_UNIT:.4f} atomic units")
print(f"Trapped-density noise {S_N:.4e} cm^-4/Hz")
print(f"Input flat-band noise {S_FB:.4e} V2/Hz; "
      f"root {np.sqrt(S_FB)*1e6:.4f} uV/rtHz")
print("VG V | n 1e12/cm2 | mu cm2/Vs | I uA | gm uS | I/gm V | "
      "Omega 1/V | root S_VG uV/rtHz")
for k, vg in enumerate(GATES):
    print(f"{vg:.1f} | {sheet[k]/1e12:.3f} | {mu[k]:.2f} | {cur[k]*1e6:.3f} | "
          f"{gm[k]*1e6:.3f} | {x[k]:.4f} | {ALPHA*mu[k]*CAP/G:.4f} | "
          f"{amp[k]*np.sqrt(S_N)*1e6:.4f}")
print(f"Mean mobility used in plain plot {mu.mean():.2f} cm2/Vs")
print("Extraction: S_fb/input | alpha/input | largest misfit %")
for label, result in (
        ("constant mobility, plain plot", ideal),
        ("varying mobility, weighted plot", good),
        ("varying mobility, plain plot", plain),
        ("access resistance, weighted plot", access_good),
        ("access resistance, plain plot", access_plain),
        ("screened alpha, weighted plot", screen_result),
        ("10% neutralizing traps, weighted plot", mixed_result)):
    print(f"{label}: {result[0]:.4f} | {result[1]:.4f} | {100*result[2]:.3f}")
print(f"Plain-plot results: S_fb {plain[0]*S_FB:.4e} V2/Hz; "
      f"alpha {plain[1]*ALPHA:.1f} V s/C")
print(f"Access resistance {ACCESS:.0f} ohm; "
      f"channel at top bias {VD/cur[-1]:.1f} ohm")
print(f"Screening model: mass {MASS}, mean kappa {kappa_mean:.1f}, "
      f"carrier centroid {CENTROID} nm")
for n in (1e12, 5e12, 1e13):
    value = coulomb_alpha(n, kappa_mean, setback) * ALPHA_UNIT
    print(f"Computed screened alpha at {n:.0e} cm^-2: {value:.0f} V s/C")
print(f"Trap capacitance / stack capacitance {Q*TRAPS/CAP:.4f}")
print(f"Drain-end / source-end carriers at lowest bias {drain_end:.4f}")
print(f"Top-bias carriers / (state density x kT) "
      f"{sheet[-1]*(BOHR*100)**2/(DOS*KT):.3f}")
print(f"Interlayer field at top bias "
      f"{(qi_top+qd_top)/(K_IL*EPS0)/1e6:.3f} MV/cm")
print(f"Tunnel barriers {BAR_IL}, {BAR_HK} eV; masses {M_IL}, {M_HK}; "
      f"subband {SUBBAND} eV")
print(f"Estimated gate leakage / drain current {leak/cur[-1]:.2e}")
print("OK")
```

Printed output:

```
Temperature 300 K; kT 0.02585 eV; frequency 10 Hz
Width 10 um; length 1 um; drain voltage 20 mV
Interlayer 0.8 nm, kappa 3.9; high-k 2.0 nm, kappa 20.0
Doping 3.0e+17 cm^-3; ni 1.0e+10 cm^-3; flat band -0.8 V
Mobility model: 300 cm2/Vs / (1 + field/1.0 MV/cm)
Trap depth 0.4 nm; weight g 0.6639; 1/g 1.5063
Trap density 3.0e+11 cm^-2 eV^-1; time constants 1e-06 to 1e+03 s; log span 20.723
Stack capacitance 2.9018 uF/cm2; equivalent oxide 1.1900 nm
Input alpha 3000 V s/C = 0.7302 atomic units
Trapped-density noise 3.7425e+14 cm^-4/Hz
Input flat-band noise 5.0281e-13 V2/Hz; root 0.7091 uV/rtHz
VG V | n 1e12/cm2 | mu cm2/Vs | I uA | gm uS | I/gm V | Omega 1/V | root S_VG uV/rtHz
0.3 | 0.476 | 225.14 | 3.435 | 58.403 | 0.0588 | 2.9523 | 0.8322
0.4 | 1.576 | 210.77 | 10.646 | 79.153 | 0.1345 | 2.7638 | 0.9727
0.5 | 2.961 | 195.58 | 18.560 | 77.535 | 0.2394 | 2.5647 | 1.1444
0.6 | 4.470 | 181.49 | 25.996 | 70.882 | 0.3668 | 2.3799 | 1.3280
0.7 | 6.047 | 168.85 | 32.715 | 63.517 | 0.5151 | 2.2142 | 1.5178
0.8 | 7.666 | 157.61 | 38.716 | 56.615 | 0.6838 | 2.0667 | 1.7113
0.9 | 9.315 | 147.62 | 44.064 | 50.475 | 0.8730 | 1.9357 | 1.9074
Mean mobility used in plain plot 183.86 cm2/Vs
Extraction: S_fb/input | alpha/input | largest misfit %
constant mobility, plain plot: 1.0000 | 1.0000 | 0.000
varying mobility, weighted plot: 1.0000 | 1.0000 | 0.000
varying mobility, plain plot: 1.2934 | 0.6751 | 6.177
access resistance, weighted plot: 1.0000 | 1.0000 | 0.000
access resistance, plain plot: 1.3170 | 0.6527 | 6.661
screened alpha, weighted plot: 5.4324 | -0.1288 | 6.144
10% neutralizing traps, weighted plot: 0.9379 | 0.9673 | 1.095
Plain-plot results: S_fb 6.5032e-13 V2/Hz; alpha 2025.2 V s/C
Access resistance 20 ohm; channel at top bias 453.9 ohm
Screening model: mass 0.19, mean kappa 7.8, carrier centroid 1.0 nm
Computed screened alpha at 1e+12 cm^-2: 2576 V s/C
Computed screened alpha at 5e+12 cm^-2: 539 V s/C
Computed screened alpha at 1e+13 cm^-2: 268 V s/C
Trap capacitance / stack capacitance 0.0166
Drain-end / source-end carriers at lowest bias 0.6614
Top-bias carriers / (state density x kT) 2.270
Interlayer field at top bias 5.258 MV/cm
Tunnel barriers 3.1, 1.5 eV; masses 0.5, 0.2; subband 0.2 eV
Estimated gate leakage / drain current 1.02e-03
OK
```
